# Why a Correct Fluorescence Composition Does Not Prove a Mixed Film

Take a film made of two sheets: one of SrO, and below it one of TiO$_2$, with as many Sr atoms as Ti atoms. X-rays pass through both sheets almost unweakened, and each metal atom that absorbs one may emit a photon of its own characteristic energy. A detector counts the Sr photons and the Ti photons. Now exchange the sheets, or stir their atoms into a uniform film of SrTiO$_3$. No atom has been added or removed, and each still receives nearly the same illumination. The two counts stay nearly the same, and so does the composition derived from them.

The belief at issue is that a film grown by atomic layer deposition is an atomically mixed oxide if X-ray fluorescence (XRF) gives the intended metal ratio.

## Why the belief tempts

A wrong ratio does rule out a uniform, single-phase film of the intended composition. A right ratio is therefore necessary, and it is easy to let a necessary condition pass for a sufficient one. The growth method encourages this. A ternary oxide is deposited by alternating cycles of two binary processes, and the ratio of cycles is adjusted until the measured composition is right. But one SrO cycle followed by one TiO$_2$ cycle, repeated many times, can deposit the same total as long blocks of each. The ratio records the totals, not the order.

"Mixed" needs a length scale. Crystalline SrTiO$_3$ itself consists of alternating SrO and TiO$_2$ planes along a cube axis. Here a film is called mixed if its composition is uniform when averaged over a unit cell. A nanolaminate has sublayers much thicker than that.

## What the signal contains

Let depth $z$ run downward from the surface, and let $n_i(z)$ be the number of atoms of metal $i$ per volume. The film is laterally uniform, and the substrate contains neither metal. The areal amount is

$$N_i=\int n_i(z)\,dz .$$

An atom at depth $z$ receives a beam weakened on the way in, and its emitted photon is weakened on the way out. The two exponential factors multiply, so their optical depths add to a total $\tau_i(z)$:

$$I_i=K_i\int n_i(z)\,e^{-\tau_i(z)}\,dz .$$

The constant $K_i$ collects beam intensity, ionization probability, fluorescence yield and detector response. It is found from a thin standard of known areal amount. If $\tau_i\ll1$ throughout the film, the exponential is close to 1 and

$$I_i\approx K_iN_i .$$

The function $n_i(z)$ has disappeared; its integral remains. In Fourier language, XRF measures the component of $n_i(z)$ at zero wavenumber, whereas the alternation in a laminate of period $\Lambda$ shows up mainly near wavenumber $2\pi/\Lambda$ and some of its multiples.

To see how much is left open, let $x$ be the local Sr fraction of the metal atoms and $\bar x$ its average over all metal atoms. Since $0\le x\le1$, we have $x^2\le x$, and hence

$$0\le\overline{x^2}-\bar x^2\le\bar x-\bar x^2=\bar x(1-\bar x).$$

The variance is zero for a mixed film and reaches the upper limit when $x$ is 0 or 1 everywhere. For $\bar x=1/2$ that limit is 0.25. XRF fixes $\bar x$ and leaves the whole range of variances available.

## Could absorption reveal the order?

Attenuation is small but not zero, and an upper layer shades a lower one. This is the best objection to the argument so far, so its size must be found.

Every film considered here can be divided into SrO and TiO$_2$ units, because SrTiO$_3$ contains the atoms of one of each. Let $\alpha_i$ be the optical depth for signal $i$ contributed by one SrO unit per area, and $\beta_i$ the same for TiO$_2$. Both include the incoming and outgoing paths. Then

$$\tau_i(z)=\alpha_i\int_0^z n_{\rm Sr}\,dz'+\beta_i\int_0^z n_{\rm Ti}\,dz' .$$

Define $A_i=\alpha_iN_{\rm Sr}$, $B_i=\beta_iN_{\rm Ti}$ and $T_i=A_i+B_i$. These are the optical depths of all the SrO, of all the TiO$_2$, and of the film. None depends on the arrangement.

One bound needs no expansion. Since $0\le\tau_i\le T_i$, each signal lies between $e^{-T_i}K_iN_i$ and $K_iN_i$. The apparent ratio $R=(I_{\rm Sr}/K_{\rm Sr})/(I_{\rm Ti}/K_{\rm Ti})$ therefore satisfies, for any depth order,

$$e^{-T_{\rm Sr}}\le\frac{R}{N_{\rm Sr}/N_{\rm Ti}}\le e^{T_{\rm Ti}} .$$

For the leading correction, use $e^{-\tau}\approx1-\tau$:

$$\frac{I_i}{K_iN_i}\approx1-\langle\tau_i\rangle,\qquad \langle\tau_i\rangle=\frac1{N_i}\int n_i\tau_i\,dz .$$

Consider $\langle\tau_{\rm Sr}\rangle$. For the shading of Sr by SrO, set $c(z)=\int_0^z n_{\rm Sr}\,dz'$, so that $dc=n_{\rm Sr}\,dz$:

$$\frac{\alpha_{\rm Sr}}{N_{\rm Sr}}\int_0^{N_{\rm Sr}}c\,dc=\frac{\alpha_{\rm Sr}N_{\rm Sr}}2=\frac{A_{\rm Sr}}2 .$$

This is independent of the arrangement. For the shading of Sr by TiO$_2$, let $P$ be the probability that a randomly chosen Ti atom lies above a randomly chosen Sr atom. On average $PN_{\rm Ti}$ Ti atoms per area lie above an Sr atom, which contributes $B_{\rm Sr}P$. For the Ti signal the roles are exchanged, and an Sr atom lies above a Ti atom with probability $1-P$. Thus

$$\langle\tau_{\rm Sr}\rangle=\frac{A_{\rm Sr}}2+B_{\rm Sr}P,\qquad
\langle\tau_{\rm Ti}\rangle=\frac{B_{\rm Ti}}2+A_{\rm Ti}(1-P).$$

To first order, dividing the signals subtracts these depths:

$$\frac{R}{N_{\rm Sr}/N_{\rm Ti}}\approx1+\langle\tau_{\rm Ti}\rangle-\langle\tau_{\rm Sr}\rangle .$$

A mixed film has $P=1/2$, and its correction is $(T_{\rm Ti}-T_{\rm Sr})/2$. Subtracting this from the general case gives the effect of arrangement alone:

$$\frac{R}{R_{\rm mix}}-1\approx(A_{\rm Ti}+B_{\rm Sr})\left(\tfrac12-P\right).$$

To this order, XRF senses one number about the order, $P$, and that number does not measure mixing. A fully separated stack that is symmetric about its middle also has $P=1/2$, because reflection exchanges "above" and "below". Its first-order shift is zero.

For $p$ equal bilayers with SrO on top, a Ti atom lies above an Sr atom when it belongs to a higher bilayer. Of the $p^2$ pairs of bilayers, $p(p-1)/2$ satisfy this, so

$$P=\frac{p-1}{2p}=\frac12-\frac1{2p},\qquad
\frac{R_{\rm lam}}{R_{\rm mix}}-1\approx\frac{A_{\rm Ti}+B_{\rm Sr}}{2p}.$$

The sign is positive because the top SrO layer shades Ti while no TiO$_2$ lies above it. With TiO$_2$ on top the sign reverses.

## A 40 nm film in numbers

Compare a mixed SrTiO$_3$ film of 40 nm with ten SrO/TiO$_2$ bilayers holding the same metal amounts. Rough densities are 5.1, 5.0 and 3.9 g/cm$^3$ for SrTiO$_3$, SrO and TiO$_2$. With atomic masses 87.62, 47.87 and 16.00 g/mol for Sr, Ti and O, one SrTiO$_3$ unit has 183.49 g/mol, and

$$N_{\rm Sr}=N_{\rm Ti}=\frac{5.1\times4.0\times10^{-6}}{183.49}\,N_{\rm A}
=6.70\times10^{16}\ {\rm cm^{-2}},$$

or $1.112\times10^{-7}$ mol/cm$^2$. The laminate has 2.30 nm SrO and 2.28 nm TiO$_2$ sublayers, a period of 4.58 nm and a total thickness of 45.8 nm. The thicknesses differ while the areal amounts agree. Thickness combined with XRF gives a density, but a low density may also come from a disordered or porous mixed film.

The exciting beam has 17.5 keV, and both beams make 45° with the surface, which lengthens each path by $1/\sin45^\circ=1.414$. Rough mass attenuation coefficients for Sr and O are 95 and 1.2 cm$^2$/g at 17.5 keV, and 600 and 65 cm$^2$/g at the 4.5 keV Ti line. The largest term is the shading of Ti by SrO:

$$\begin{aligned}
A_{\rm Ti}&=1.112\times10^{-7}\times1.414\\
&\quad\times[87.62(95+600)+16.00(1.2+65)]\\
&=0.0097 .
\end{aligned}$$

The same calculation gives $B_{\rm Sr}=0.0005$, $T_{\rm Sr}=0.0022$ and $T_{\rm Ti}=0.0113$. The predicted lamination shift is

$$\frac{0.00974+0.00051}{2\times10}=5.1\times10^{-4}=0.051\,\% .$$

Summing the attenuated signals of all sublayers, without the first-order expansion, also gives 0.051 %. The digits here and below serve to compare the films with one set of rough inputs, which includes 140 cm$^2$/g for Ti at 4.5 keV. Coefficients closer to tabulated values, about 530 for Sr and 110 for Ti at the Ti line and 90 for Sr at 17.5 keV, give a shift of 0.046 %, $T_{\rm Ti}=0.0101$ and a mixed-film ratio of 1.0040. The apparent Sr share of the metals is 50.11 % for the mixed film and 50.13 % for the laminate. The variance of $x$ has meanwhile gone from 0 to its maximum, 0.25.

A half-separated laminate, with Sr fractions alternating between 3/4 and 1/4, has variance 0.0625. Let the Sr-rich sublayer be the upper one, and choose a Ti atom and an Sr atom at random from one bilayer. The probability that the Ti atom is in the upper sublayer and the Sr atom in the lower one is $\frac14\cdot\frac14=\frac1{16}$. Pairs in the same sublayer add $\frac12(\frac14\cdot\frac34+\frac34\cdot\frac14)=\frac3{16}$. The sum is 1/4, midway between 0 for full separation and 1/2 for mixing, so the shift should be halved. The computed apparent ratios are 1.00457, 1.00483 and 1.00509 for the mixed, half-separated and fully separated films, in equal steps as expected.

Could patient counting resolve the shift? With $C$ independent counts in each line, each count has relative variance $1/C$, so the ratio has relative standard deviation $\sqrt{2/C}$. Setting this equal to the shift gives

$$C=\frac{2}{(5.13\times10^{-4})^2}\approx7.6\times10^6$$

counts per line for a one-standard-deviation effect, if the mixed-film value is known without error. Such counts can be collected, but they do not settle the question. A mixed film with 0.051 % more Sr relative to Ti would give the same ratio. Calibration to 1 %, an assumed round figure, is already about twenty times coarser than the shift.

## A second effect of position

Sr K photons have enough energy to ionize Ti, so Ti gains some secondary fluorescence, which the apparent ratios above leave out. It depends on the distance between the metals. An Sr plane emits isotropically, with a fraction $\frac12du$ of its photons in an interval $du$ of direction cosine $u$ on one side. At perpendicular optical distance $t$, the path is $t/u$, and a layer $dt$ has path $dt/u$. The absorbed fraction per unit $t$ is

$$\frac12\int_0^1 e^{-t/u}\,\frac{du}{u}
=\frac12\int_1^\infty e^{-tv}\,\frac{dv}{v}=\frac12E_1(t),$$

where $v=1/u$ and $E_1$ is the exponential integral. It varies only logarithmically at small $t$, which makes the effect insensitive to small rearrangements. To compare with the primary signal, take a rough Sr K-shell absorption of 80 cm$^2$/g and yield of 0.7, and Ti attenuation coefficients of 42 cm$^2$/g for the Sr K photons and 23 cm$^2$/g for the exciting beam. The amount of Ti and its own yield cancel in the ratio, and so does the K-shell share of Ti absorption, which is nearly the same at both energies. With $1.112\times10^{-7}\times87.62=9.74\times10^{-6}$ g/cm$^2$ of Sr, the ratio of secondary to primary Ti signal is

$$9.74\times10^{-6}\times80\times0.7\times\frac{42}{23}\times\frac12\langle E_1\rangle ,$$

where $\langle E_1\rangle$ is the average over all Sr–Ti pairs. It is about 8.6 in the mixed film, so the secondary Ti signal is 0.43 % of the primary one. Lamination lowers it by 0.0024 % of the primary signal. This raises the Sr/Ti ratio by about the same relative amount, a twentieth of the absorption shift. These figures assume straight rays. About a third of the secondary signal and nearly all of its change on lamination come from photons travelling within about 0.17° of the film plane, below the critical angle, where refraction and interference alter the paths. The 0.0024 % is therefore an order-of-magnitude estimate.

## Where the statement fails

The step $I_i\approx K_iN_i$ requires an optically thin film, and the smallness of the shift requires optically thin sublayers. Take the same material with 50 times the areal amounts, which is 2000 nm when mixed, and separate it into one SrO layer on one TiO$_2$ layer. Now $A_{\rm Ti}\approx0.49$, and the first-order formula with $p=1$ gives about 26 %. The full sum of the attenuated primary signals gives 30.9 %, the excess coming from higher orders in the optical depth. Secondary fluorescence, which grows with the amount of Sr, is left out of both figures. Here XRF does respond strongly to the arrangement, although the ratio alone still cannot separate that response from a different Sr content. At 40 nm the same two-layer order gives 0.51 %.

The formula also shows that film thickness is not the sole criterion. If bilayers of fixed thickness are added, $A_{\rm Ti}$ and $B_{\rm Sr}$ grow in proportion to $p$, and the leading-order shift stays constant. What counts at that order is the sum of two optical depths within one bilayer: that of its SrO for the Ti signal and that of its TiO$_2$ for the Sr signal.

The angles matter too. Near the critical angle for total reflection, about 0.13° for this laminate at 17.5 keV, the field inside the film varies strongly with depth and angle. Fluorescence recorded as a function of grazing angle can then carry depth information. At 45° the beam is far from that regime.

## A measurement that sees the period

X-ray reflectivity responds to variations of electron density $\rho$ with depth. Far above its resonances, an electron driven by a field $E$ at angular frequency $\omega$ has displacement $eE/(m\omega^2)$. The polarization is $-\rho e^2E/(m\omega^2)$, and the squared refractive index is

$$n^2=1-\frac{\rho e^2}{\varepsilon_0m\omega^2}=1-\frac{4\pi r_e\rho}{k^2},$$

with $k=\omega/c$ and $r_e=e^2/(4\pi\varepsilon_0mc^2)$. At the 8.05 keV used below, the K electrons of Sr and Ti do not meet the condition of being far above resonance. They are only 4 of the 84 electrons in an SrTiO$_3$ unit, and as an approximation all electrons are counted as free. This matters little for the position of the peak found below, but its height depends on the difference between the two sublayer densities and is less certain. The wavevector component along the surface is conserved, so the perpendicular component obeys $k_z'^2=k_z^2-4\pi r_e\rho$ inside the film. With $q=2k_z$ outside and $q'=2k_z'$ inside,

$$q'^2=q^2-q_c^2,\qquad q_c^2=16\pi r_e\bar\rho ,$$

where the average density $\bar\rho$ represents the laminate. Waves from successive bilayers add in phase at first order when $q'\Lambda=2\pi$, hence

$$q=\sqrt{q_c^2+\left(\frac{2\pi}{\Lambda}\right)^2}
=\sqrt{0.417^2+1.372^2}=1.434\ {\rm nm^{-1}} .$$

A layer-by-layer solution of the wave equation, including absorption and a substrate of 700 electrons/nm$^3$, puts the maximum of $q^4R_X$ at 1.431 nm$^{-1}$, where $R_X$ is the reflectivity. The factor $q^4$ removes the general fall of reflectivity with $q$. At 8.05 keV the peak lies at a scattering angle of 2.01°. There the laminate reflects $8.3\times10^{-3}$ of the beam and the mixed film $1.1\times10^{-3}$. Two films whose Sr shares differ by about 0.01 percentage point in XRF differ here by a factor of about seven in the free-electron model. The exact factor depends on where the mixed film's own interference fringes, from its top and bottom surfaces, happen to fall. Compared with the highest of those fringes between 1.1 and 1.8 nm$^{-1}$, the laminate peak in $q^4R_X$ is still 5.7 times as high. This factor depends on the stacking order and on the rough densities. With TiO$_2$ on top it is 2.9, and the maximum moves to 1.46 nm$^{-1}$. With SrO on top and densities of 4.7 and 3.9 g/cm$^3$ for SrO and TiO$_2$ it is 2.7, and with 4.7 and 4.25 g/cm$^3$ it is 0.9, so that no peak stands out.

Real interfaces are blurred. For weak reflection, the amplitude is proportional to the Fourier transform of $d\rho/dz$. Convolving the profile with a Gaussian of standard deviation $\sigma$ multiplies that transform by $e^{-q'^2\sigma^2/2}$, and the intensity by its square. At the peak, with $\sigma=0.5$ nm,

$$e^{-(2\pi\sigma/\Lambda)^2}=e^{-(1.372\times0.5)^2}=0.625 ,$$

while the layer calculation gives 0.624. The peak survives, and the areal amounts are unchanged.

The inference runs one way. A peak at the laminate period that stands well above the thickness fringes is evidence that the film is not uniform in depth. Its position alone is not enough, because a fringe of a uniform film can fall at the same $q$. A missing peak does not establish atomic mixing: the layers may be irregular, too thin, too blurred or too close in electron density, or the oxides may be separated sideways into grains.

## Real films

At a rough growth rate of 0.1 nm or less per cycle, each sublayer here would take some twenty cycles or more. The growth per cycle can depend on the surface beneath, so equal cycle counts in two recipes need not give equal metal amounts; the comparison above holds the amounts fixed, not the cycles. Interdiffusion makes a real laminate less separated than the model, which moves the XRF shift from 0.051 % towards zero. It does so slowly, because a surplus of Sr near the top and of Ti near the bottom remains after the inner layers have blurred. SrO also reacts with moisture and carbon dioxide in air, so an unprotected top layer can change its thickness and density while keeping its Sr atoms. A more serious departure is a titanium-containing electrode under the film. In the thin limit its Ti atoms count like those of the film, so the Ti signal is too high by the fraction $N_{\rm Ti,electrode}/N_{\rm Ti,film}$ unless it is subtracted.

XRF in this regime supports a definite claim: the film contains these areal amounts of Sr and Ti. A claim of mixing needs evidence that resolves position, such as composition maps of a cross-section, or evidence about which metals are neighbours. The main computed values are in the numerical output below.

## Computed results

```
Mixed film thickness: 40.0 nm
Density SrTiO3, SrO, TiO2 (rough): 5.1, 5.0, 3.9 g/cm3
Areal amount of each metal: 6.695e+16 atoms/cm2
Number of bilayers: 10
SrO sublayer thickness: 2.304 nm
TiO2 sublayer thickness: 2.277 nm
Laminate period: 4.581 nm
Laminate total thickness: 45.81 nm
Attenuation Sr, Ti, O at 17.5 keV (rough): 95, 23, 1.2 cm2/g
Attenuation Sr, Ti, O at 14.2 keV (rough): 25, 42, 2 cm2/g
Attenuation Sr, Ti, O at 4.5 keV (rough): 600, 140, 65 cm2/g
Attenuation Sr, Ti, O at 8.05 keV (rough): 115, 200, 12 cm2/g
Beam angles to surface: 45 deg
Total optical depth T_Sr: 0.00217
Total optical depth T_Ti: 0.01130
SrO optical depth A_Ti: 0.00974
TiO2 optical depth B_Sr: 0.000505
Apparent Sr/Ti, mixed: 1.004573
Apparent Sr/Ti, half-separated: 1.004830
Apparent Sr/Ti, laminate: 1.005088
Apparent Sr metal share, mixed: 50.114 %
Apparent Sr metal share, laminate: 50.127 %
Variance of x: mixed, half, laminate: 0.0000, 0.0625, 0.2500
Lamination shift, layer sum: 0.0513 %
Lamination shift, formula: 0.0512 %
Single bilayer shift, SrO on top: 0.514 %
Single bilayer shift, TiO2 on top: -0.511 %
Counts per line for one-sigma shift: 7.61e+06
Thick comparison film: 2000 nm
Thick single-bilayer shift: 30.9 %
Sr K-shell absorption (rough): 80 cm2/g
Sr K fluorescence yield (rough): 0.7
Secondary Ti signal, mixed: 0.427 % of primary
Its change on lamination: -0.0024 % of primary
Critical angle at 17.5 keV: 0.135 deg
Electron density SrO: 1337 1/nm3
Electron density TiO2: 1117 1/nm3
Electron density SrTiO3: 1406 1/nm3
Electron density substrate (round): 700 1/nm3
Critical q of laminate: 0.4170 1/nm
2 pi / period: 1.3716 1/nm
Laminate peak q, formula: 1.4336 1/nm
Laminate peak q, recursion: 1.4310 1/nm
Laminate peak 2theta at 8.05 keV: 2.010 deg
Reflectivity at peak, laminate: 8.272e-03
Reflectivity at same q, mixed: 1.128e-03
Peak of q^4 R, laminate/mixed maximum: 5.70
Interface width sigma: 0.5 nm
Peak factor from blur, recursion: 0.624
Peak factor from blur, formula: 0.625
```
